# Geminal pair energies of Li⁺: a double count and its repair

The first calculation below is **wrong**. It adds Gaussian geminals to an orbital MP2 pair function as if they had nothing in common with the orbital products, and its energies come out too low. I set up the model, make the mistake, and then trace and repair it.

## Model and conventions

I use atomic units, real functions and a fixed point nucleus with $Z=3$. The Hamiltonian is $h_1+h_2+1/r_{12}$ with $h=-\tfrac12\nabla^2-Z/r$. The state is a singlet, so I drop spin and keep pair functions that are symmetric in the two electrons. In a product such as $\varphi a$ the first factor belongs to electron 1. Pair energies are given in millihartree (mEh).

The orbital basis consists of two s Gaussians $e^{-\zeta_m r^2}$ with assumed exponents 1.5 and 10. The three geminals are

$$G_v=e^{-g_v r_{12}^2},\qquad g_v=v^4g_1,\qquad v=1,2,3,$$

with an assumed $g_1$ of 0.1, so that $g_2$ is 1.6 and $g_3$ is 8.1. Every number below belongs to this model.

Minimising the restricted Hartree–Fock energy gives the normalised occupied orbital $\varphi=\sum_m u_m e^{-\zeta_m r^2}$, with coefficients 0.7947 and 1.095, and an energy $E_{\rm HF}$ of -6.9697 hartree. The normalised combination orthogonal to $\varphi$ is the single virtual orbital $a$. The Fock operator is $f=h+2j-k$, where $j$ and $k$ are the Coulomb and exchange operators of $\varphi$. The orbital energies $\varepsilon=\langle\varphi|f|\varphi\rangle$ and $\varepsilon_a=\langle a|f|a\rangle$ are -2.6334 and 8.9115 hartree.

I define the projectors

$$p=|\varphi\rangle\langle\varphi|,\qquad q=1-p,\qquad Q=q_1q_2 .$$

Geminals reach outside the orbital basis, and there $\varphi$ is not an eigenfunction of $f$. I therefore take $pfp+qfq$ as the zeroth-order one-electron operator; within the orbital basis it has the same matrix as $f$. Subtracting the zeroth-order energy leaves

$$H_0=d_1+d_2,\qquad d=q(f-\varepsilon)q .$$

By construction $d\varphi=0$, and $H_0$ commutes with $p_1$, $p_2$ and $Q$.

I need $d$ to be positive on functions orthogonal to $\varphi$. For a normalised $\psi$ orthogonal to $\varphi$, Ky Fan's principle bounds $\langle\psi|h|\psi\rangle+\langle\varphi|h|\varphi\rangle$ from below by the sum of the two lowest hydrogenic levels, $-5Z^2/8$. The operator $2j-k$ is nonnegative, and $E_{\rm HF}=\langle\varphi|h|\varphi\rangle+\varepsilon$. Hence

$$\langle\psi|d|\psi\rangle\ge\delta=-\tfrac58Z^2-E_{\rm HF}.$$

Here $\delta$ is 1.34 hartree. Thus $H_0$ is nonnegative everywhere and at least $2\delta$ on the range of $Q$.

The second-order pair energy, meaning the double-excitation part of the second-order energy, is then the minimum of the strongly orthogonal Hylleraas functional

$$F[\tau]=\langle Q\tau|H_0|Q\tau\rangle+2\langle Q\tau|r_{12}^{-1}|\varphi\varphi\rangle . \tag{1}$$

My trial functions are $\tau=t\,aa+\sum_\mu c_\mu\gamma_\mu$, with these geminal functions $\gamma_\mu$:

| Level | Functions added to $aa$ | Number added |
|---|---|---|
| orbital MP2 | none | 0 |
| GG0 | $G_v\,\varphi\varphi$ | 3 |
| GG1 | those of GG0 and $G_v(\varphi a+a\varphi)$ | 6 |
| GGn | those of GG1 and $G_v\,aa$ | 9 |

In these amplitudes the functional reads

$$F=At^2+2t\,C^Tc+c^TBc+2b_0t+2b^Tc, \tag{2}$$

where

$$A=\langle aa|H_0|aa\rangle=2(\varepsilon_a-\varepsilon),\qquad b_0=\langle aa|r_{12}^{-1}|\varphi\varphi\rangle,$$

$$B_{\mu\nu}=\langle Q\gamma_\mu|H_0|Q\gamma_\nu\rangle,\qquad C_\mu=\langle Q\gamma_\mu|H_0|aa\rangle,\qquad b_\mu=\langle Q\gamma_\mu|r_{12}^{-1}|\varphi\varphi\rangle .$$

## The integrals

Each trial function is a sum of primitives $\Omega=\exp(-xr_1^2-yr_2^2-gr_{12}^2)$. A Gaussian $\exp(-\sum_{il}M_{il}\,\mathbf r_i\cdot\mathbf r_l)$ in $n$ position vectors, with $M$ positive definite, integrates to $(\pi^n/\det M)^{3/2}$. With this Gaussian as weight, the mean of $\mathbf r_i\cdot\mathbf r_l$ is $\tfrac32(M^{-1})_{il}$, and the mean of $1/|\sum_i\lambda_i\mathbf r_i|$ is $2/\sqrt{\pi\lambda^TM^{-1}\lambda}$.

For two primitives I put $X=x+x'$, $Y=y+y'$, $\Gamma=g+g'$ and $D=XY+\Gamma(X+Y)$. The overlap is $S=\pi^3D^{-3/2}$, and the same rules give

$$\langle\Omega|-\tfrac12\nabla_1^2|\Omega'\rangle=\frac{3S}{D}\left[xx'(Y+\Gamma)+(xg'+x'g)Y+gg'(X+Y)\right],$$

$$\langle\Omega|r_1^{-1}|\Omega'\rangle=\frac{2\pi^{5/2}}{D\sqrt{Y+\Gamma}},\qquad\langle\Omega|r_{12}^{-1}|\Omega'\rangle=\frac{2\pi^{5/2}}{D\sqrt{X+Y}} .$$

The Coulomb and exchange operators bring in a third position vector. With $\rho=\zeta_m+\zeta_n$, $s=x+\zeta_m$ and $s'=x'+\zeta_n$,

$$\langle\Omega|j_1|\Omega'\rangle=\sum_{mn}\frac{2\pi^4u_mu_n}{D\rho\sqrt{D+\rho(Y+\Gamma)}},$$

$$\langle\Omega|k_1|\Omega'\rangle=\sum_{mn}\frac{2\pi^4u_mu_n}{\Delta\sqrt{(s+s')Y+\Gamma(s+s'+Y)}},$$

$$\Delta=(s+g)(s'+g')(Y+\Gamma)-g^2(s'+g')-g'^2(s+g).$$

For the projectors I write $p_1\tau=\varphi\chi$, where $\chi(\mathbf r_2)=\int\varphi(\mathbf r_1)\,\tau\,d^3r_1$. The function $\chi$ is again a sum of s Gaussians, because

$$\int e^{-\zeta_mr_1^2}\,\Omega\,d^3r_1=\left(\frac{\pi}{s+g}\right)^{3/2}\exp\left[-\left(y+\frac{gs}{s+g}\right)r_2^2\right].$$

With $\bar f=f-\varepsilon$ I have $p\bar fp=0$ and so $d=\bar f-p\bar f-\bar fp$. For symmetric pair functions, everything I need follows from

$$\langle\tau|H_0|\tau'\rangle=2\langle\tau|d_1|\tau'\rangle,\qquad\langle\tau|p_1+p_2|\tau'\rangle=2\langle\chi|\chi'\rangle,$$

$$\langle Q\tau|H_0|Q\tau'\rangle=\langle\tau|H_0|\tau'\rangle-2\langle\chi|d|\chi'\rangle,$$

$$\langle Q\tau|r_{12}^{-1}|\varphi\varphi\rangle=\langle\tau|r_{12}^{-1}|\varphi\varphi\rangle-2\langle\chi|j|\varphi\rangle+\langle\chi|\varphi\rangle\langle\varphi|j|\varphi\rangle .$$

## The wrong attempt

**Step 1.** Without geminals, (2) is least at $t_0=-b_0/A$, where it equals $E_{\rm orb}=-b_0^2/A$. With $A$ equal to 23.09 hartree and $b_0$ equal to 0.4513 hartree, the orbital MP2 energy is -8.82 mEh.

**Step 2.** Every geminal function depends on the angle between $\mathbf r_1$ and $\mathbf r_2$, and no product of s orbitals does. I therefore count the geminal functions as new directions, separate from $aa$, and drop the term $2t\,C^Tc$ from (2).

**Step 3.** The geminal amplitudes now minimise $c^TBc+2b^Tc$ by themselves. This gives $c_0=-B^{-1}b$ and the contribution $E_{\rm gem}=-b^TB^{-1}b$, so that

$$E_{\rm wrong}=E_{\rm orb}+E_{\rm gem}=-\frac{b_0^2}{A}-b^TB^{-1}b\qquad\text{(wrong)}. \tag{3}$$

| Level | $E_{\rm gem}$ (mEh) | $E_{\rm wrong}$ (mEh) |
|---|---|---|
| GG0 | -37.13 | -45.95 |
| GG1 | -37.46 | -46.28 |
| GGn | -38.47 | -47.29 |

These energies lie below the orbital value and fall from GG0 to GGn. That ordering cannot expose the mistake: $E_{\rm gem}$ is itself a minimum over nested sets of geminal functions, so (3) is ordered whatever the size of $C$.

## The symptom

I first give (3) a case whose answer I know. I add the single function $e^{-gr_{12}^2}aa$ and set $g=0$. This function is $aa$ itself, the trial space has not changed, and the energy must remain $E_{\rm orb}$. But now $B=A$ and $b=b_0$, so (3) returns

$$E_{\rm wrong}=2E_{\rm orb}.$$

Listing the same function twice has doubled the correlation energy. Since (3) is continuous in $g$, the doubling carries over to diffuse geminals. At my smallest exponent it credits the single function $G_1aa$ with -8.82 mEh, on top of the -8.82 mEh already credited to $aa$.

The second check uses the full GGn calculation. A variational energy must equal the functional evaluated at the amplitudes that produced it. Putting $t_0$ and $c_0$ back into (2) gives instead

$$F(t_0,c_0)=E_{\rm wrong}+2t_0\,C^Tc_0 . \tag{4}$$

The left side is -29.65 mEh, against the claimed -47.29 mEh. It is even higher than the -38.47 mEh that the geminals reach without $aa$. Adding $t_0\,aa$ to the geminal solution, a step I had booked as a lowering, raises the functional by 8.82 mEh.

## The faulty line

The fault is in Step 2. The angular dependence shows that a geminal function with $g>0$ is not a multiple of $aa$. Dropping $C$ requires much more, namely orthogonality to $aa$ in the inner product $\langle\cdot|H_0|\cdot\rangle$ on the range of $Q$. In that inner product the angle $\theta_\mu$ between $Q\gamma_\mu$ and $aa$ obeys

$$\sin^2\theta_\mu=1-\frac{C_\mu^2}{AB_{\mu\mu}} .$$

Step 2 sets each of these numbers to 1, whereas 0 means linear dependence. Their values are:

| Geminal | times $\varphi\varphi$ | times $\varphi a+a\varphi$ | times $aa$ |
|---|---|---|---|
| $G_1$ | 0.999 | 0.637 | 0.00275 |
| $G_2$ | 0.896 | 0.453 | 0.187 |
| $G_3$ | 0.824 | 0.709 | 0.664 |

The projected function $QG_1aa$ is nearly parallel to $aa$. The expansion for small $g$ shows why:

$$Q\,e^{-gr_{12}^2}aa=aa-g\,Q\,r_{12}^2\,aa+O(g^2). \tag{5}$$

The angular dependence on which I relied enters at order $g$, while the term of order one is the orbital product that I already had.

A diffuse geminal times $\varphi\varphi$ is likewise close to an orbital product, but that product is removed by $Q$. Since $r_{12}^2=r_1^2+r_2^2-2\,\mathbf r_1\cdot\mathbf r_2$, and $Q$ annihilates any product with one factor $\varphi$,

$$Q\,e^{-gr_{12}^2}\varphi\varphi=2g\,(\mathbf r_1\cdot\mathbf r_2)\,\varphi\varphi+O(g^2). \tag{6}$$

The leading term is a sum of products of p functions. The operator $H_0$ conserves the angular momentum of each electron, so this term does not couple to $aa$. That accounts for the entry close to 1 in the upper left corner of the table.

## The mended derivation

I keep $C$ and eliminate $t$ first. At fixed $c$, the functional (2) is least at

$$t=-A^{-1}(b_0+C^Tc).$$

The orbital amplitude thus gives back whatever part of $aa$ the geminals supply. Substituting it into (2) leaves

$$F=E_{\rm orb}+c^T\Sigma c+2w^Tc,\qquad\Sigma=B-CA^{-1}C^T,\qquad w=b-CA^{-1}b_0 . \tag{7}$$

The matrix $\Sigma$ is the Schur complement of $A$. It is also the Gram matrix, in the $H_0$ inner product, of the remainders $Q\gamma_\mu-(C_\mu/A)\,aa$, and $w_\mu$ is the coupling of such a remainder to $\varphi\varphi$ through $1/r_{12}$. Hence $\Sigma$ is positive semidefinite, and it is positive definite when $aa$ and the $Q\gamma_\mu$ are linearly independent. For GGn, with the functions scaled as listed, its lowest eigenvalue is 4.2 × 10⁻⁵ hartree. The GG0 and GG1 matrices are principal submatrices of this one and are therefore positive definite too.

Minimising (7) gives $c=-\Sigma^{-1}w$ and

$$E=E_{\rm orb}-w^T\Sigma^{-1}w . \tag{8}$$

The geminal gain is the Schur-complement term, and it cannot be positive. Each trial space contains the preceding one, and all levels minimise the same functional (1), so

$$E(\mathrm{GGn})\le E(\mathrm{GG1})\le E(\mathrm{GG0})\le E_{\rm orb}. \tag{9}$$

The premises are a closed-shell two-electron reference, the operator $H_0$ with $\delta>0$, and the same orbitals and geminal exponents at every level. Formula (8) needs linear independence in addition.

The duplicate test now comes out right. For $\gamma=aa$ I have $B=C=A$ and $b=b_0$, so $\Sigma=0$ and $w=0$. The functional (7) no longer depends on $c$, and its value is $E_{\rm orb}$.

A nearly dependent function behaves differently from a duplicate. By (5), its remainder is $-g$ times the remainder of $r_{12}^2aa$, up to terms of order $g^2$. Then $w$ is of order $g$ and $\Sigma$ of order $g^2$, and the gain $-w^2/\Sigma$ tends to the gain from $r_{12}^2aa$ as $g\to0$. For $G_1aa$ as the single added function, (8) gives a gain of −0.00435 mEh in place of the -8.82 mEh claimed by (3). Deleting that function from GGn would shrink the trial space and raise the energy by 0.041 mEh, so I keep it and let (7) remove the shared part.

## The size of the error

To get the error in closed form I eliminate the amplitudes in the other order, $c$ first and $t$ second:

$$E=E_{\rm gem}-\frac{z^2}{A\sigma},\qquad z=b_0-C^TB^{-1}b,\qquad\sigma=1-\frac{C^TB^{-1}C}{A}.$$

Here $\sigma$ is the squared sine of the angle between $aa$ and the whole span of the projected geminal functions. Subtracting this from (3) gives

$$E_{\rm wrong}-E=E_{\rm orb}+\frac{z^2}{A\sigma}. \tag{10}$$

The last term is the lowering that $aa$ still provides once the geminals are present. For $C=0$ it equals $|E_{\rm orb}|$ and the error vanishes. When it is zero, the orbital energy has been counted twice in full. Since it cannot be negative, (3) is too low by at most $|E_{\rm orb}|$.

| Level | Gain from (8) (mEh) | $E$ (mEh) | $E_{\rm wrong}-E$ (mEh) | Error relative to $E$ (%) | $\sigma$ |
|---|---|---|---|---|---|
| GG0 | -29.06 | -37.88 | -8.06 | 21.3 | 0.78 |
| GG1 | -29.48 | -38.29 | -7.99 | 20.9 | 0.41 |
| GGn | -29.69 | -38.51 | -8.78 | 22.8 | 7.9 × 10⁻⁶ |

The wrong energy is too low at all three levels, so a finite overlap already spoils (3) in GG0. In GGn the geminal span nearly contains $aa$, and adding $aa$ explicitly lowers the energy by a further 0.037 mEh. There my wrong answer of -47.29 mEh has to be replaced by -38.51 mEh, and the difference is 99.58 % of the orbital MP2 energy.

## The same geminals in the weak functional

The weak-orthogonality functional omits $Q$ from the quadratic term and penalises occupied components with a parameter $\eta>0$:

$$J_\eta[\tau]=\langle\tau|H_0+\eta(p_1+p_2)|\tau\rangle+2\langle Q\tau|r_{12}^{-1}|\varphi\varphi\rangle .$$

Because $H_0$ commutes with $Q$,

$$J_\eta[\tau]=F[\tau]+\langle(1-Q)\tau|H_0|(1-Q)\tau\rangle+\eta\,\langle\tau|p_1+p_2|\tau\rangle .$$

Both added terms are nonnegative, so the minimum $J(\eta)$ in a given trial space is at least the energy $E$ of that space. The operators $p_1$, $p_2$ and $1-Q$ annihilate $aa$, which leaves $A$, $C$, $b_0$ and $b$ unchanged. The geminal block $B$ becomes $B+N+\eta P$, with

$$N_{\mu\nu}=\langle(1-Q)\gamma_\mu|H_0|(1-Q)\gamma_\nu\rangle,\qquad P_{\mu\nu}=\langle\gamma_\mu|p_1+p_2|\gamma_\nu\rangle .$$

The elimination that led to (8) now gives

$$J(\eta)=E_{\rm orb}-w^T(\Sigma+N+\eta P)^{-1}w . \tag{11}$$

At fixed $\eta$ the nesting argument orders these minima as in (9). The minimising pair function $\tau_\eta$ has geminal amplitudes $c_\eta=-(\Sigma+N+\eta P)^{-1}w$. Differentiating the inverse matrix in (11) yields

$$\frac{dJ}{d\eta}=c_\eta^TPc_\eta=\langle\tau_\eta|p_1+p_2|\tau_\eta\rangle\ge0 . \tag{12}$$

For GG0 the lowest eigenvalue of $P$ is 8.0 × 10⁻⁴, so $P$ is positive definite and no nonzero combination of the three unprojected geminal functions is strongly orthogonal. The gain in (8) is nonzero, so $w\ne0$. The GG0 bias $J(\eta)-E$ is therefore strictly positive and strictly increasing. As $\eta\to\infty$ the second term of (11) vanishes, and $J$ rises to $E_{\rm orb}$.

For four assumed values of the penalty, the bias $J(\eta)-E$ is:

| $\eta$ (hartree) | GG0 (mEh) | GG1 (mEh) | GGn (mEh) |
|---|---|---|---|
| 0.1 | 9.04 | 3.91 | 3.85 |
| 1 | 9.63 | 4.14 | 4.07 |
| 10 | 13.5 | 5.85 | 5.56 |
| 100 | 20.9 | 11.0 | 9.64 |

At a penalty of 1 hartree, the GG0 slope from (12) is 6.21 × 10⁻⁴.

The closeness of a diffuse geminal to an orbital product enters here through $\varphi\varphi$. For the single function $e^{-gr_{12}^2}\varphi\varphi$, expansion (6) makes $w$ of order $g$ and $\Sigma$ of order $g^2$, so the projected gain $-w^2/\Sigma$ has a finite limit as $g\to0$. The unprojected function tends to $\varphi\varphi$, so $P\to2$, and at fixed $\eta$ the gain in (11) vanishes as $g^2$. With $G_1\varphi\varphi$ as the single added function, the projected gain is −16.6 mEh, while the weak functional with a penalty of 1 hartree retains −0.137 mEh of it.